**Subthreshold slope of a Schottky transistor with source tunnelling**

The slope is S = n (kT/e) ln 10 / θ, where n = 1 + C_p/C_ox is the capacitive divider and θ = −kT d ln I/dE_ch is the response of the source-injected current to the channel band edge E_ch. For a barrier top Φ above E_ch and an exponential band profile of length λ, the program evaluates an expression for θ derived from the WKB transmission, with averages over the current computed by quadrature. It asserts that this expression reproduces slopes obtained by finite differences from currents whose tunnelling action is integrated numerically along the profile. It also asserts 0 < θ < 1 on a grid of biases and screening lengths, the approach to both limits in λ, a small channel quantum capacitance, and the dependence of the apparent divider on temperature and of S on λ. In the example S rises from 65 mV/decade before source flat band to between 133 and 153 mV/decade at the sampled biases beyond it, with unchanged capacitances. A wave-equation calculation with a metal interface gives 118 and 115 mV/decade where WKB gives 153 and 139. The program asserts that the two values of θ differ by less than 0.2 and that the wave value stays below 0.8 at these two biases.

## Verification by program

```python
"""Subthreshold slope of a Schottky transistor with source tunnelling.

Result under test:  S = n (kT/e) ln10 / theta,
  theta = <1-f> - 2 kT lam K <sqrt(phi-E)>_tunnel / (phi-E_ch)
for E_ch < phi; averages are weighted by transmission times Fermi factor.
  phi    source barrier top above the source Fermi level (eV)
  E_ch   channel band edge above the source Fermi level (eV)
  lam    screening length of the exponential band profile (nm)
  K      sqrt(2 m)/hbar, in 1/(nm sqrt(eV))
  n      capacitive divider 1 + C_par/C_ox
The formula uses WKB transmission. It is compared with currents computed
from numerically integrated actions, and with the wave equation.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

phi = 0.40
mass_ratio = 0.2
lam0 = 3.0
temp0 = 300.0
C_ox = 0.30e-9      # F/m
C_par = 0.03e-9     # F/m
metal_depth = 2.0   # metal band bottom below the Fermi level, eV
n = 1 + C_par / C_ox
K = math.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
current_unit = 2 * const.e**2 / const.h   # A per eV of integrated T*f


def thermal(temp):
    return const.k * temp / const.e


def fermi(E, kT):
    return expit(-E / kT)


nodes, weights = np.polynomial.legendre.leggauss(400)
angle = (nodes + 1) * math.pi / 4
angle_w = weights * math.pi / 4


def formula(E_ch, lam=lam0, temp=temp0):
    """Integrated T*f (eV) and theta from the derived expressions."""
    kT = thermal(temp)
    gap = phi - E_ch
    if gap <= 0:
        total = kT * math.log1p(math.exp(-E_ch / kT))
        return total, kT * fermi(E_ch, kT) / total
    s, c = np.sin(angle), np.cos(angle)
    E = E_ch + gap * s**2
    log_T = -4 * lam * K * math.sqrt(gap) * (c - (math.pi / 2 - angle) * s)
    f = fermi(E, kT)
    w = angle_w * 2 * gap * s * c * np.exp(log_T) * f
    total = w.sum() + kT * math.log1p(math.exp(-phi / kT))
    empty = (np.sum(w * (1 - f)) + kT * fermi(phi, kT)) / total
    root = np.sum(w * math.sqrt(gap) * c) / total
    return total, empty - 2 * kT * lam * K * root / gap


def slope(theta, temp=temp0):
    return 1000 * n * thermal(temp) * math.log(10) / theta   # mV/decade


# Current from the definition: action integrated along the band profile.
g_nodes, g_weights = np.polynomial.legendre.leggauss(60)


def direct_current(V_gate):
    """V_gate is counted from the source-side flat band, in volts."""
    kT = thermal(temp0)
    E_ch = phi - V_gate * C_ox / (C_ox + C_par)
    gap = phi - E_ch
    top = max(phi, E_ch)
    total = quad(lambda E: float(fermi(E, kT)), top, top + 40 * kT,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    if gap > 0:
        y_max = math.sqrt(gap)
        for node, weight in zip(g_nodes, g_weights):
            y = 0.5 * y_max * (node + 1)
            E = E_ch + y * y
            x_turn = lam0 * math.log(gap / (y * y))

            def decay(x):
                edge = E_ch + gap * math.exp(-x / lam0)
                return K * math.sqrt(max(edge - E, 0.0))

            action = quad(decay, 0, x_turn, epsabs=1e-10,
                          epsrel=1e-9, limit=200)[0]
            total += (0.5 * y_max * weight * 2 * y
                      * math.exp(-2 * action) * float(fermi(E, kT)))
    return total


direct_rows = []
for edge in (0.50, 0.35, 0.30, 0.20):
    V, dV = n * (phi - edge), 0.001
    rate = (math.log10(direct_current(V + dV))
            - math.log10(direct_current(V - dV))) / (2 * dV)
    S_direct = 1000 / rate
    total, theta = formula(edge)
    assert abs(direct_current(V) / total - 1) < 1e-4
    assert abs(S_direct / slope(theta) - 1) < 1e-3
    direct_rows.append((edge, S_direct, slope(theta)))

# Bounds and limiting cases.
for lam in (1.0, 3.0, 6.0):
    for edge in np.linspace(0.15, 0.39, 25):
        assert 0 < formula(edge, lam)[1] < 1
theta_thin = formula(0.20, 0.01)[1]
theta_thick = formula(0.20, 100.0)[1]
assert theta_thin > 0.99 and theta_thick < 0.05

# Channel charge: equilibrium quantum capacitance at the lowest edge used.
kT0 = thermal(temp0)
low_edge = 0.15


def charge_response(k):
    f = float(fermi(low_edge + (k / K)**2, kT0))
    return 2 / math.pi * f * (1 - f) / kT0


k_max = K * math.sqrt(40 * kT0)
C_q = quad(charge_response, 0, k_max)[0] * const.e / 1e-9
C_q_boltz = (K * math.sqrt(kT0 / math.pi) / kT0
             * math.exp(-low_edge / kT0) * const.e / 1e-9)
assert abs(C_q / C_q_boltz - 1) < 0.02
assert C_q / C_ox < 0.05


# Wave equation for the same profile joined to a metal band of equal mass.
w_nodes, w_weights = np.polynomial.legendre.leggauss(200)


def wave_current(E_ch):
    gap = phi - E_ch
    y_max = math.sqrt(max(gap, 0) + 0.5)
    y = 0.5 * y_max * (w_nodes + 1)
    E = E_ch + y**2
    k = K * y
    q = K * np.sqrt(E + metal_depth)
    steps = 1400
    x = 14 * lam0
    h = -x / steps
    psi = np.ones_like(y, dtype=complex)
    der = 1j * k

    def curvature(pos):
        return K**2 * (gap * math.exp(-pos / lam0) - y**2)

    for _ in range(steps):
        c0, c1, c2 = curvature(x), curvature(x + h / 2), curvature(x + h)
        p1, d1 = der, c0 * psi
        p2, d2 = der + h / 2 * d1, c1 * (psi + h / 2 * p1)
        p3, d3 = der + h / 2 * d2, c1 * (psi + h / 2 * p2)
        p4, d4 = der + h * d3, c2 * (psi + h * p3)
        psi = psi + h / 6 * (p1 + 2 * p2 + 2 * p3 + p4)
        der = der + h / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
        x += h
    incoming = (psi + der / (1j * q)) / 2
    reflected = (psi - der / (1j * q)) / 2
    T = k / (q * np.abs(incoming)**2)
    R = np.abs(reflected / incoming)**2
    assert np.max(np.abs(T + R - 1)) < 1e-5
    return np.sum(0.5 * y_max * w_weights * 2 * y * T * fermi(E, kT0))


wave_rows = []
for edge in (0.60, 0.30, 0.20):
    d = 0.002
    theta_wave = -kT0 * (math.log(wave_current(edge + d))
                         - math.log(wave_current(edge - d))) / (2 * d)
    wave_rows.append((edge, theta_wave, formula(edge)[1]))

print(f"barrier {phi:.2f} eV, mass {mass_ratio:.1f} m_e, lambda {lam0:.1f} nm")
print(f"temperature {temp0:.0f} K, kT = {1000*kT0:.3f} meV")
print(f"C_ox {C_ox*1e9:.2f} nF/m, C_par {C_par*1e9:.2f} nF/m, n = {n:.3f}")
print(f"K = sqrt(2m)/hbar = {K:.4f} 1/(nm sqrt(eV))")
print(f"capacitance-only slope = {slope(1.0):.2f} mV/decade")
print(f"C_q/C_ox at E_ch = {low_edge:.2f} eV: {C_q/C_ox:.4f}")
print("E_ch(eV)  V_G-V_FB(V)  current(A)  theta  S(mV/dec)  n/theta")
for edge in (0.60, 0.50, 0.38, 0.35, 0.30, 0.25, 0.20, 0.15):
    total, theta = formula(edge)
    print(f"{edge:.2f}  {n*(phi-edge):+.3f}  {current_unit*total:.3e}  "
          f"{theta:.4f}  {slope(theta):.2f}  {n/theta:.3f}")
theta_ref = formula(0.20)[1]
C_false = C_ox * (n / theta_ref - 1)
print(f"false parasitic at E_ch=0.20 eV: {C_false*1e9:.3f} nF/m")
print("direct check: E_ch(eV), S direct, S formula (mV/decade)")
for row in direct_rows:
    print(f"{row[0]:.2f}  {row[1]:.3f}  {row[2]:.3f}")
print("temperature at E_ch=0.20 eV: T(K), theta, S(mV/dec), n/theta")
apparent = []
for temp in (200.0, 300.0, 400.0):
    theta = formula(0.20, lam0, temp)[1]
    apparent.append(n / theta)
    print(f"{temp:.0f}  {theta:.4f}  {slope(theta, temp):.2f}  {n/theta:.3f}")
print("screening at E_ch=0.20 eV, 300 K: lambda(nm), theta, S(mV/dec)")
S_lambda = []
for lam in (1.0, 3.0, 6.0):
    theta = formula(0.20, lam)[1]
    S_lambda.append(slope(theta))
    print(f"{lam:.1f}  {theta:.4f}  {slope(theta):.2f}")
print(f"theta for lambda 0.01 nm: {theta_thin:.4f}; 100 nm: {theta_thick:.4f}")
print(f"wave check, metal band bottom {metal_depth:.1f} eV below Fermi level")
print("E_ch(eV), theta wave, theta WKB, S wave (mV/decade)")
for row in wave_rows:
    print(f"{row[0]:.2f}  {row[1]:.3f}  {row[2]:.3f}  {slope(row[1]):.1f}")

assert max(apparent) / min(apparent) > 1.1
assert S_lambda[0] < S_lambda[1] < S_lambda[2]
# The WKB form omits interface reflection and is also inaccurate near the
# barrier top, where it gives T = 1. The bounds below are loose tolerances.
assert abs(wave_rows[0][1] - 1) < 0.15
for row in wave_rows[1:]:
    assert row[1] < 0.8
    assert abs(row[1] - row[2]) < 0.2
print("verified")
```

Output:

```
barrier 0.40 eV, mass 0.2 m_e, lambda 3.0 nm
temperature 300 K, kT = 25.852 meV
C_ox 0.30 nF/m, C_par 0.03 nF/m, n = 1.100
K = sqrt(2m)/hbar = 2.2912 1/(nm sqrt(eV))
capacitance-only slope = 65.48 mV/decade
C_q/C_ox at E_ch = 0.15 eV: 0.0129
E_ch(eV)  V_G-V_FB(V)  current(A)  theta  S(mV/dec)  n/theta
0.60  -0.220  1.668e-16  1.0000  65.48  1.100
0.50  -0.110  7.981e-15  1.0000  65.48  1.100
0.38  +0.022  5.948e-13  0.4800  136.42  2.292
0.35  +0.055  1.000e-12  0.4304  152.14  2.556
0.30  +0.110  2.281e-12  0.4285  152.81  2.567
0.25  +0.165  5.311e-12  0.4470  146.47  2.461
0.20  +0.220  1.289e-11  0.4702  139.26  2.340
0.15  +0.275  3.274e-11  0.4935  132.69  2.229
false parasitic at E_ch=0.20 eV: 0.402 nF/m
direct check: E_ch(eV), S direct, S formula (mV/decade)
0.50  65.479  65.479
0.35  152.143  152.145
0.30  152.805  152.805
0.20  139.265  139.265
temperature at E_ch=0.20 eV: T(K), theta, S(mV/dec), n/theta
200  0.5808  75.16  1.894
300  0.4702  139.26  2.340
400  0.4042  216.01  2.722
screening at E_ch=0.20 eV, 300 K: lambda(nm), theta, S(mV/dec)
1.0  0.7729  84.72
3.0  0.4702  139.26
6.0  0.2716  241.10
theta for lambda 0.01 nm: 0.9973; 100 nm: 0.0254
wave check, metal band bottom 2.0 eV below Fermi level
E_ch(eV), theta wave, theta WKB, S wave (mV/decade)
0.60  1.001  1.000  65.4
0.30  0.555  0.429  118.1
0.20  0.568  0.470  115.3
verified
```
